# Darken Interdiffusion and Kirkendall Velocity: Two Derivations, with Manning's Correction: a program that tests the result

```python
"""
Interdiffusion and Kirkendall motion in a binary alloy A-B with vacancies.

Result under test (vacancies in equilibrium, constant site volume,
fixed cross-section):
  interdiffusion coefficient  D = xB*DA + xA*DB
  marker velocity             v = (DA - DB) * d(xA)/dz
  Darken:  DA = Phi*DA_tracer, DB = Phi*DB_tracer
  Manning: D is multiplied by S and DA - DB by 1/f0 (random alloy,
  an approximation, compared here with walks of 1000 vacancy jumps;
  the measured gap depends on that walk length).
Symbols: xA, xB atomic fractions; Phi thermodynamic factor; f0 tracer
correlation factor of the pure bcc lattice; wind = (1 - f0)/f0, and
wind = 0 gives Darken's form. omega is the regular-solution interaction
divided by kT. Lengths are in micrometres and times in seconds unless
a printed label says otherwise.
"""
import numpy as np
import sympy as sp
from scipy.constants import hour, micro
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq

TRACER_A = 1.0e-14 / micro**2      # um^2/s
TRACER_B = 2.5e-15 / micro**2      # um^2/s
OMEGA = -0.5
X_LEFT, X_RIGHT = 0.75, 0.25
ANNEAL = 100 * hour


def thermo_factor(x):
    return 1 - 2 * OMEGA * x * (1 - x)


def manning_s(x, da, db, wind):
    y = 1 - x
    return 1 + wind * x * y * (da - db)**2 / (
        (x * da + y * db) * (y * da + x * db))


def interdiffusion(x, wind):
    darken = thermo_factor(x) * ((1 - x) * TRACER_A + x * TRACER_B)
    return darken * manning_s(x, TRACER_A, TRACER_B, wind)


def intrinsic_difference(x, wind):
    return thermo_factor(x) * (TRACER_A - TRACER_B) * (1 + wind)


def check_thermodynamic_factor():
    """Both species must give the same factor, from the total free energy."""
    na, nb, x = sp.symbols("na nb x", positive=True)
    w = sp.Rational(-1, 2)
    assert float(w) == OMEGA
    total = na + nb
    g = (na * sp.log(na / total) + nb * sp.log(nb / total)
         + w * na * nb / total)
    mu_a = sp.diff(g, na).subs({na: x, nb: 1 - x})
    mu_b = sp.diff(g, nb).subs({na: x, nb: 1 - x})
    factor_a = sp.lambdify(x, x * sp.diff(mu_a, x))
    factor_b = sp.lambdify(x, -(1 - x) * sp.diff(mu_b, x))
    for value in (0.1, 0.37, 0.5, 0.8):
        assert abs(factor_a(value) - thermo_factor(value)) < 1e-10
        assert abs(factor_b(value) - thermo_factor(value)) < 1e-10


def bcc_correlation_factor(points):
    """f0 from the mean cosine between successive tracer jumps."""
    k = (np.arange(points) + 0.5) * np.pi / points
    c, c2 = np.cos(k), np.cos(2 * k)
    cx, cy, cz = c[:, None, None], c[None, :, None], c[None, None, :]
    ax, ay, az = c2[:, None, None], c2[None, :, None], c2[None, None, :]
    integrand = (1 + ax - ax * ay - ax * ay * az) / (1 - cx * cy * cz)
    mean_cosine = -integrand.mean() / 8
    return (1 + mean_cosine) / (1 - mean_cosine)


def displacement_sums(moved, n_a):
    """RA.RA, RB.RB, RA.RB and summed single-atom squares, per walker."""
    d = moved.astype(float)
    a, b = d[:, :n_a], d[:, n_a:]
    ra, rb = a.sum(axis=1), b.sum(axis=1)
    return np.array([
        (ra * ra).sum(axis=1), (rb * rb).sum(axis=1), (ra * rb).sum(axis=1),
        np.einsum("wak,wak->w", a, a), np.einsum("wak,wak->w", b, b)])


def vacancy_walks(rate_a, n_a, blocks, steps, seed, side=7, walkers=2000):
    """One vacancy per periodic bcc cell; jump rate set by the moving atom.

    B atoms jump with rate 1. Returns displacement sums per walker,
    averaged over windows of full length and over windows of half length.
    """
    rng = np.random.default_rng(seed)
    sites = side**3
    primitive = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
    moves = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 1], [1, 1, 1]])
    moves = np.vstack([moves, -moves])
    jumps = (moves @ primitive).astype(np.int16)
    grid = np.array(np.unravel_index(np.arange(sites), (side,) * 3)).T
    neighbours = np.array([
        np.ravel_multi_index(((grid + m) % side).T, (side,) * 3)
        for m in moves])
    rates = np.where(np.arange(sites) < n_a, float(rate_a), 1.0)
    atoms = np.zeros((walkers, sites), dtype=np.int64)
    labels = np.tile(np.arange(sites - 1), (walkers, 1))
    atoms[:, 1:] = rng.permuted(labels, axis=1)
    atoms = atoms.ravel()
    rows = np.arange(walkers)
    offset = rows * sites
    vacancy = np.zeros(walkers, dtype=np.int64)
    full, half = np.zeros((5, walkers)), np.zeros((5, walkers))
    for _ in range(blocks):
        whole = np.zeros((walkers, sites, 3), dtype=np.int16)
        for _ in range(2):
            moved_by = np.zeros((walkers * sites, 3), dtype=np.int16)
            for _ in range(steps // 2):
                near = neighbours[:, vacancy]
                ids = atoms.take(near + offset)
                cumulative = rates.take(ids).cumsum(axis=0)
                threshold = rng.random(walkers) * cumulative[-1]
                pick = (cumulative < threshold).sum(axis=0)
                atom = ids[pick, rows]
                atoms[offset + vacancy] = atom
                vacancy = near[pick, rows]
                moved_by[offset + atom] -= jumps[pick]
            part = moved_by.reshape(walkers, sites, 3)
            half += displacement_sums(part, n_a)
            whole += part
        full += displacement_sums(whole, n_a)
    return full / blocks, half / (2 * blocks)


def transport_ratios(sums, n_a, n_b):
    """Dimensionless transport ratios measured from displacements."""
    qaa, qbb, qab, sa, sb = sums
    xa = n_a / (n_a + n_b)
    xb = 1 - xa
    ta, tb = sa / n_a, sb / n_b
    da, db = qaa / n_a - qab / n_b, qbb / n_b - qab / n_a
    return np.array([
        ta / tb, qaa / sa, qbb / sb, qab * (sa + sb) / (sa * sb),
        (da - db) / (ta - tb),
        (xb * da + xa * db) / (xb * ta + xa * tb)])


def similarity_solution(wind):
    """Laboratory-frame profile in s = z/sqrt(t), and the marker plane."""
    s = np.linspace(-0.7, 0.7, 8001)
    x = np.where(s < 0, X_LEFT, X_RIGHT)
    change = 1.0
    for _ in range(200):
        d = interdiffusion(x, wind)
        exponent = cumulative_trapezoid(s / (2 * d), s, initial=0)
        exponent -= exponent[len(s) // 2]
        shape = np.exp(-exponent) / d
        area = cumulative_trapezoid(shape, s, initial=0)
        new = X_LEFT + (X_RIGHT - X_LEFT) * area / area[-1]
        change = np.abs(new - x).max()
        x = new
        if change < 1e-12:
            break
    assert change < 1e-9
    slope = (X_RIGHT - X_LEFT) * shape / area[-1]
    mismatch = s / 2 - intrinsic_difference(x, wind) * slope
    marker = brentq(lambda q: np.interp(q, s, mismatch), -0.7, 0.0)
    return s, x, slope, marker


def lattice_frame_couple(wind, width=2.0, half=200, dt=30.0):
    """Onsager fluxes between lattice slabs that swell and shrink."""
    a = np.where(np.arange(2 * half) < half, X_LEFT, X_RIGHT) * width
    b = width - a
    for _ in range(int(round(ANNEAL / dt))):
        h = a + b
        x = a / h
        y = 1 - x
        mu_a = np.log(x) + OMEGA * y * y
        mu_b = np.log(y) + OMEGA * x * x
        distance = 0.5 * (h[1:] + h[:-1])
        force_a = -(mu_a[1:] - mu_a[:-1]) / distance
        force_b = -(mu_b[1:] - mu_b[:-1]) / distance
        xm = 0.5 * (x[1:] + x[:-1])
        pa, pb = xm * TRACER_A, (1 - xm) * TRACER_B
        coupling = wind / (pa + pb)
        cross = coupling * pa * pb
        flux_a = pa * (1 + coupling * pa) * force_a + cross * force_b
        flux_b = pb * (1 + coupling * pb) * force_b + cross * force_a
        a[:-1] -= dt * flux_a
        a[1:] += dt * flux_a
        b[:-1] -= dt * flux_b
        b[1:] += dt * flux_b
    h = a + b
    edges = np.cumsum(h) - half * width
    velocity = -(flux_a + flux_b)[half - 1]
    return edges - h / 2, a / h, edges[half - 1], velocity


check_thermodynamic_factor()

# Correlation factor: lattice integral against direct vacancy walks.
f0 = bcc_correlation_factor(120)
assert abs(f0 - bcc_correlation_factor(60)) < 1e-4
WIND = (1 - f0) / f0
equal, _ = vacancy_walks(1.0, 228, 1, 1000, seed=11)
f0_walk = (equal[3] + equal[4]).mean() / (3 * 1000)
# The finite cell and finite walk shift f0 by a few thousandths.
assert abs(f0_walk - f0) < 0.01
print(f"f0, bcc lattice integral: {f0:.4f}")
print(f"f0, vacancy walks with equal rates: {f0_walk:.4f}")
print(f"wind parameter (1-f0)/f0: {WIND:.4f}")
print(f"1/f0: {1 / f0:.4f}")

# Manning's relations against walks in a random alloy.
N_A, N_B = 228, 114
xa_walk = N_A / (N_A + N_B)
names = ["tracer ratio DA*/DB*", "kT LAA/(cA DA*)", "kT LBB/(cB DB*)",
         "reduced cross term LAB", "(DA-DB)/(DA*-DB*)", "factor S"]
darken_values = np.array([1.0, 1.0, 0.0, 1.0, 1.0])
print(f"random-alloy walks: xA = {xa_walk:.4f}")
s_gap = {}
for rate_a, blocks, seed in ((2.0, 12, 37), (5.0, 10, 23)):
    walk, walk_half = vacancy_walks(rate_a, N_A, blocks, 1000, seed)
    means = walk.mean(axis=1)
    measured = transport_ratios(means, N_A, N_B)
    groups = walk.reshape(5, 20, -1).mean(axis=2)
    spread = np.array([transport_ratios(g, N_A, N_B) for g in groups.T])
    error = spread.std(axis=0, ddof=1) / np.sqrt(20)
    ratio = measured[0]
    share_a = xa_walk * ratio / (xa_walk * ratio + 1 - xa_walk)
    predicted = np.array([
        1 + WIND * share_a, 1 + WIND * (1 - share_a), WIND, 1 / f0,
        manning_s(xa_walk, ratio, 1.0, WIND)])
    tag = f"rate ratio {rate_a:.0f}"
    print(f"{tag}, {names[0]}: {ratio:.3f} +- {error[0]:.3f}")
    for i in range(5):
        print(f"{tag}, {names[i + 1]}: {measured[i + 1]:.3f} +- "
              f"{error[i + 1]:.3f}; Manning {predicted[i]:.3f}")
    # Exact sum rule: displacements weighted by the inverse jump rate of
    # the moving atom have zero mean drift in every configuration.
    rule_a = (means[0] / rate_a + means[2]) / N_A
    rule_b = (means[2] / rate_a + means[1]) / N_B
    print(f"{tag}, sum-rule quotient (exact value 1): {rule_a / rule_b:.3f}")
    assert abs(rule_a / rule_b - 1) < 0.04      # sampling noise
    gap = np.abs(measured[1:] - predicted)
    s_gap[rate_a] = gap[4]
    if rate_a == 2.0:
        # Sampling noise and the small error of the theory at this ratio.
        assert np.all(gap < np.array([0.04, 0.04, 0.07, 0.08, 0.025]))
    else:
        # Share of the measured departure from Darken that Manning gives,
        # for walks of this length only.
        share = (predicted - darken_values) / (measured[1:] - darken_values)
        assert np.all(share > 2 / 3) and np.all(share < 4 / 3)
        assert measured[4] > 1.2 and measured[5] > 1.04
        print(f"{tag}, share of S-1 given by Manning: {share[4]:.2f}")
        # Halving the walk, or the estimated effect of the finite cell, must
        # shift S and DA-DB by less than their gap to Manning. This does not
        # show convergence: S still rises with walk length, so the gap and
        # the share above belong to walks of 1000 jumps.
        shorter = transport_ratios(walk_half.mean(axis=1), N_A, N_B)
        small, _ = vacancy_walks(rate_a, 83, 5, 1000, seed=41, side=5)
        smaller = transport_ratios(small.mean(axis=1), 83, 41)
        remaining = (1 / 342) / (1 / 124 - 1 / 342)
        for i in (4, 5):
            assert abs(shorter[i] - measured[i]) < gap[i - 1]
            assert remaining * abs(smaller[i] - measured[i]) < gap[i - 1]
        print(f"{tag}, S from half-length walks: {shorter[5]:.3f}")
        print(f"{tag}, S from the smaller cell: {smaller[5]:.3f}")
assert s_gap[2.0] < s_gap[5.0]

# Bounds of S over composition and tracer ratio.
xs = np.linspace(0.01, 0.99, 99)[:, None]
rs = np.logspace(-4, 4, 81)[None, :]
s_values = manning_s(xs, rs, 1.0, WIND)
assert s_values.min() >= 1 and s_values.max() < 1 / f0
print(f"largest S on the scanned range: {s_values.max():.4f}")

# Coefficients of the model alloy at equal composition.
to_si = micro**2
x0 = 0.5
phi0 = thermo_factor(x0)
print(f"DA* : {TRACER_A * to_si:.2e} m^2/s")
print(f"DB* : {TRACER_B * to_si:.2e} m^2/s")
print(f"interaction/kT: {OMEGA:.2f}")
print(f"Phi at xA=0.5: {phi0:.4f}")
mean0 = x0 * TRACER_A + (1 - x0) * TRACER_B
for label, wind in (("Darken", 0.0), ("Manning", WIND)):
    pull = wind * (TRACER_A - TRACER_B) / mean0
    da = phi0 * TRACER_A * (1 + x0 * pull)
    db = phi0 * TRACER_B * (1 - (1 - x0) * pull)
    d0 = interdiffusion(x0, wind)
    assert abs((1 - x0) * da + x0 * db - d0) < 1e-12
    assert abs(da - db - intrinsic_difference(x0, wind)) < 1e-12
    print(f"{label}, xA=0.5, DA: {da * to_si:.4e} m^2/s")
    print(f"{label}, xA=0.5, DB: {db * to_si:.4e} m^2/s")
    print(f"{label}, xA=0.5, interdiffusion: {d0 * to_si:.4e} m^2/s"
          f" = {d0 * to_si * 1e4:.4e} cm^2/s")
print(f"S at xA=0.5: {manning_s(x0, TRACER_A, TRACER_B, WIND):.4f}")

# Diffusion couple: lattice-frame simulation against laboratory-frame law.
print(f"couple: xA left {X_LEFT:.2f}, right {X_RIGHT:.2f}, "
      f"time {ANNEAL / hour:.0f} h")
root_t = np.sqrt(ANNEAL)
for label, wind in (("Darken", 0.0), ("Manning", WIND)):
    s, x, slope, marker = similarity_solution(wind)
    x_marker = np.interp(marker, s, x)
    gradient = np.interp(marker, s, slope) / root_t
    difference = intrinsic_difference(x_marker, wind)
    velocity = difference * gradient
    shift = marker * root_t
    z_sim, x_sim, shift_sim, velocity_sim = lattice_frame_couple(wind)
    deviation = np.abs(x_sim - np.interp(z_sim / root_t, s, x)).max()
    # Tolerances allow for the slab width at the initially sharp interface.
    assert deviation < 0.003
    assert abs(shift_sim / shift - 1) < 0.015
    assert abs(velocity_sim / velocity - 1) < 0.015
    assert abs(shift_sim / (2 * velocity_sim * ANNEAL) - 1) < 0.015
    assert shift_sim < 0               # toward the side rich in fast A
    print(f"{label}, marker xA: {x_marker:.4f}")
    print(f"{label}, DA-DB at marker: {difference * to_si:.4e} m^2/s")
    print(f"{label}, gradient of xA at marker: {gradient:.4e} per um")
    print(f"{label}, marker velocity: {velocity * hour:.4f} um/h"
          f" = {velocity * 1e3:.4e} nm/s")
    print(f"{label}, marker displacement: {shift:.2f} um")
    print(f"{label}, displacement, lattice simulation: {shift_sim:.2f} um")
    print(f"{label}, velocity, lattice simulation: "
          f"{velocity_sim * hour:.4f} um/h")
    print(f"{label}, largest profile difference in xA: {deviation:.1e}")

print("finished without a failed check")
```

Printed output:

```
f0, bcc lattice integral: 0.7272
f0, vacancy walks with equal rates: 0.7297
wind parameter (1-f0)/f0: 0.3751
1/f0: 1.3751
random-alloy walks: xA = 0.6667
rate ratio 2, tracer ratio DA*/DB*: 1.684 +- 0.001
rate ratio 2, kT LAA/(cA DA*): 1.297 +- 0.006; Manning 1.289
rate ratio 2, kT LBB/(cB DB*): 1.074 +- 0.006; Manning 1.086
rate ratio 2, reduced cross term LAB: 0.358 +- 0.010; Manning 0.375
rate ratio 2, (DA-DB)/(DA*-DB*): 1.422 +- 0.020; Manning 1.375
rate ratio 2, factor S: 1.026 +- 0.005; Manning 1.022
rate ratio 2, sum-rule quotient (exact value 1): 1.015
rate ratio 5, tracer ratio DA*/DB*: 3.508 +- 0.003
rate ratio 5, kT LAA/(cA DA*): 1.370 +- 0.007; Manning 1.328
rate ratio 5, kT LBB/(cB DB*): 1.047 +- 0.007; Manning 1.047
rate ratio 5, reduced cross term LAB: 0.352 +- 0.011; Manning 0.375
rate ratio 5, (DA-DB)/(DA*-DB*): 1.438 +- 0.011; Manning 1.375
rate ratio 5, factor S: 1.141 +- 0.004; Manning 1.107
rate ratio 5, sum-rule quotient (exact value 1): 1.006
rate ratio 5, share of S-1 given by Manning: 0.76
rate ratio 5, S from half-length walks: 1.125
rate ratio 5, S from the smaller cell: 1.138
largest S on the scanned range: 1.3750
DA* : 1.00e-14 m^2/s
DB* : 2.50e-15 m^2/s
interaction/kT: -0.50
Phi at xA=0.5: 1.2500
Darken, xA=0.5, DA: 1.2500e-14 m^2/s
Darken, xA=0.5, DB: 3.1250e-15 m^2/s
Darken, xA=0.5, interdiffusion: 7.8125e-15 m^2/s = 7.8125e-11 cm^2/s
Manning, xA=0.5, DA: 1.5314e-14 m^2/s
Manning, xA=0.5, DB: 2.4216e-15 m^2/s
Manning, xA=0.5, interdiffusion: 8.8676e-15 m^2/s = 8.8676e-11 cm^2/s
S at xA=0.5: 1.1351
couple: xA left 0.75, right 0.25, time 100 h
Darken, marker xA: 0.5347
Darken, DA-DB at marker: 9.3660e-15 m^2/s
Darken, gradient of xA at marker: -2.6837e-03 per um
Darken, marker velocity: -0.0905 um/h = -2.5135e-02 nm/s
Darken, marker displacement: -18.10 um
Darken, displacement, lattice simulation: -18.10 um
Darken, velocity, lattice simulation: -0.0905 um/h
Darken, largest profile difference in xA: 5.5e-06
Manning, marker xA: 0.5448
Manning, DA-DB at marker: 1.2871e-14 m^2/s
Manning, gradient of xA at marker: -2.5136e-03 per um
Manning, marker velocity: -0.1165 um/h = -3.2354e-02 nm/s
Manning, marker displacement: -23.29 um
Manning, displacement, lattice simulation: -23.31 um
Manning, velocity, lattice simulation: -0.1165 um/h
Manning, largest profile difference in xA: 5.6e-06
finished without a failed check
```
